# Why Heating a Crystal Increases Ion Dechannelling: verification in Python

```python
"""
Why heating a crystal increases axial dechannelling.

Results under test, for Gaussian thermal displacements of rms u per component:
  equilibrium estimate of the close-encounter yield of a parallel beam, with
  transverse energy conserved (the actual yield is larger):
      chi = s + s^2, s = 2 pi u^2 / A0
  transverse heating rate of an ion at distance r from a string:
      G = d/(4E) * ( <|grad Us|^2> - |grad <Us>|^2 )
  mean depth to go from transverse energy E0 to Ec:
      L = integral dE / (Gbar(E) + ge)
      Gbar = mean of G over the accessible area with weight E - U
Symbols: E ion energy, d atom spacing along a string, A0 area per string,
Us static string potential, U its thermal average, ge electronic heating rate.
Lengths are in angstrom and energies in eV unless a label says otherwise.
The strings form a square array; their potential is a sum of two Gaussians.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.linalg import expm

rng = np.random.default_rng(12345)

ION_ENERGY = 1.0e6
SPACING = 4.0
SIDE = 2.0
HEIGHTS = (600.0, 200.0)
WIDTHS = (0.15, 0.40)
ATOM_MASS_U = 60.0
DEBYE_T = 300.0
ELECTRONIC = 5.0e-4
E_START = 80.0
E_LIMIT = 150.0
T_COLD, T_HOT = 300.0, 600.0
N_ATOMS = 7500
AREA = SIDE**2
CORNERS = np.array([[0.0, SIDE, 0.0, SIDE], [0.0, 0.0, SIDE, SIDE]])
MASS = ATOM_MASS_U * sc.atomic_mass


def thermal_amplitude(temperature):
    """Debye rms displacement per Cartesian component."""
    ratio = temperature / DEBYE_T
    integral = quad(lambda x: x / np.expm1(x), 0.0, 1.0 / ratio)[0]
    scale = 3.0 * sc.hbar**2 / (MASS * sc.k * DEBYE_T)
    return np.sqrt(scale * (0.25 + ratio**2 * integral)) * 1e10


def string_potential(r2, u):
    """Thermally averaged potential of one string; u = 0 is the static one."""
    total = 0.0
    for v, s in zip(HEIGHTS, WIDTHS):
        broad = s * s + u * u
        total = total + v * s * s / broad * np.exp(-r2 / (2 * broad))
    return total


def string_heating(r2, u):
    """Transverse energy gain per unit depth from one vibrating string."""
    square = 0.0
    slope = 0.0
    for v, s in zip(HEIGHTS, WIDTHS):
        broad = s * s + u * u
        slope = slope + v * s * s / broad**2 * np.exp(-r2 / (2 * broad))
        for v2, s2 in zip(HEIGHTS, WIDTHS):
            w = 1.0 / (1.0 / s**2 + 1.0 / s2**2)
            t = w + u * u
            square = square + (v * v2 / (s * s2)**2 * w / t
                               * np.exp(-r2 / (2 * t))
                               * (r2 * w * w / t**2 + 2 * u * u * w / t))
    return SPACING / (4 * ION_ENERGY) * (square - slope**2 * r2)


def corner_r2(pos):
    """Squared distances to the four strings at the corners of the cell."""
    return ((pos[0] - CORNERS[0][:, None])**2
            + (pos[1] - CORNERS[1][:, None])**2)


def cell_potential(pos, u):
    return string_potential(corner_r2(pos), u).sum(axis=0)


N_GRID = 400
axis = (np.arange(N_GRID) + 0.5) * SIDE / N_GRID
GRID = np.array(np.meshgrid(axis, axis)).reshape(2, -1)
GRID_R2 = corner_r2(GRID)


def cell_fields(u):
    """Mean potential, heating rate and nuclear density on the cell grid."""
    potential = string_potential(GRID_R2, u).sum(axis=0)
    heating = string_heating(GRID_R2, u).sum(axis=0)
    nuclei = (np.exp(-GRID_R2 / (2 * u * u)) / (2 * np.pi * u * u)).sum(axis=0)
    return potential, heating, nuclei


def room(energy, potential, weight):
    """Cell average of weight * (energy - potential) where it is positive."""
    order = np.argsort(potential)
    p, w = potential[order], weight[order]
    c0 = np.concatenate(([0.0], np.cumsum(w)))
    c1 = np.concatenate(([0.0], np.cumsum(w * p)))
    k = np.searchsorted(p, energy)
    return (energy * c0[k] - c1[k]) / p.size


def mean_heating(energy, potential, heating):
    ones = np.ones_like(potential)
    return room(energy, potential, heating) / room(energy, potential, ones)


def passage_depth(potential, heating, electronic=ELECTRONIC):
    e = np.linspace(E_START, E_LIMIT, 281)
    rate = mean_heating(e, potential, heating) + electronic
    return simpson(1.0 / rate, x=e)


def diffusion_solution(potential, heating, depth):
    """Mean passage depth and lost fraction from a discretized operator."""
    edges = np.linspace(potential.min(), E_LIMIT, 301)
    h = edges[1] - edges[0]
    flow = room(edges, potential, heating + ELECTRONIC)
    states = np.diff(room(edges, potential, np.ones_like(potential))) / h
    up = flow[1:] / (states * h * h)
    down = flow[:-1] / (states * h * h)
    up[-1] *= 2.0
    q = np.diag(-(up + down)) + np.diag(up[:-1], 1) + np.diag(down[1:], -1)
    ones = np.ones(len(up))
    mean_depth = np.linalg.solve(q, -ones)
    survive = expm(q * depth) @ ones
    mid = 0.5 * (edges[1:] + edges[:-1])
    return (np.interp(E_START, mid, mean_depth),
            1.0 - np.interp(E_START, mid, survive))


def follow(u, mixed, electronic, n_atoms, limit):
    """Send ions past individually displaced atoms.

    Where mixed is true the transverse direction is redrawn every 20 atoms,
    which imposes statistical equilibrium at unchanged transverse energy.
    """
    n = len(u)
    pos = rng.uniform(0, SIDE, (2, n))
    bad = cell_potential(pos, u) >= E_START
    while bad.any():
        pos[:, bad] = rng.uniform(0, SIDE, (2, bad.sum()))
        bad = cell_potential(pos, u) >= E_START
    speed = np.sqrt((E_START - cell_potential(pos, u)) / ION_ENERGY)
    phi = rng.uniform(0, 2 * np.pi, n)
    vel = speed * np.array([np.cos(phi), np.sin(phi)])
    lost = np.zeros(n, bool)
    energy = np.full(n, E_START)
    live = np.arange(n)
    sigma_e = np.sqrt(electronic * SPACING / (2 * ION_ENERGY))
    for step in range(1, n_atoms + 1):
        pos = pos + vel * (SPACING / 2)
        rel = pos[:, None, :] - CORNERS[:, :, None]
        rel -= u * rng.standard_normal(rel.shape)
        r2 = rel[0]**2 + rel[1]**2
        push = 0.0
        for v, s in zip(HEIGHTS, WIDTHS):
            push = push + v / s**2 * np.exp(r2 * (-0.5 / s**2))
        vel = vel + SPACING / (2 * ION_ENERGY) * (rel * push).sum(axis=1)
        if electronic > 0:
            vel = vel + sigma_e * rng.standard_normal(vel.shape)
        pos = (pos + vel * (SPACING / 2)) % SIDE
        if step % 4 == 0:
            now = ION_ENERGY * (vel**2).sum(axis=0) + cell_potential(pos, u)
            energy[live] = now
            gone = now >= limit
            if gone.any():
                lost[live[gone]] = True
                keep = ~gone
                pos, vel, live = pos[:, keep], vel[:, keep], live[keep]
                u, mixed = u[keep], mixed[keep]
        if step % 20 == 0:
            turn = np.where(mixed, rng.uniform(0, 2 * np.pi, len(u)), 0.0)
            c, s = np.cos(turn), np.sin(turn)
            vel = np.array([c * vel[0] - s * vel[1], s * vel[0] + c * vel[1]])
    return lost, energy


# --- A thermal oscillator has a Gaussian position density -----------------
x = np.linspace(-4, 4, 81)
previous = np.zeros_like(x)
state = np.pi**-0.25 * np.exp(-x * x / 2)
density = np.zeros_like(x)
for n in range(50):
    density += (1 - np.exp(-1.0)) * np.exp(-float(n)) * state**2
    following = (np.sqrt(2 / (n + 1)) * x * state
                 - np.sqrt(n / (n + 1)) * previous)
    previous, state = state, following
variance = 0.5 / np.tanh(0.5)
gaussian = np.exp(-x * x / (2 * variance)) / np.sqrt(2 * np.pi * variance)
assert np.max(np.abs(density - gaussian)) < 1e-10

# --- Debye amplitude against an explicit sum over wavevectors --------------
u_cold, u_hot = thermal_amplitude(T_COLD), thermal_amplitude(T_HOT)
k1 = (np.arange(60) + 0.5) / 60
k = np.sqrt(k1[:, None, None]**2 + k1[None, :, None]**2 + k1**2).ravel()
omega = k[k < 1] * sc.k * DEBYE_T / sc.hbar
for temp, u in ((T_COLD, u_cold), (T_HOT, u_hot)):
    mode = sc.hbar / (2 * MASS * omega) / np.tanh(
        sc.hbar * omega / (2 * sc.k * temp))
    # the finite wavevector mesh misses about one per cent near k = 0
    assert abs(mode.mean() * 1e20 / u**2 - 1) < 0.015

# --- Heating rate against quadrature over atomic displacements -------------
def static_gradient(px, py, h=1e-4):
    def pot(a, b):
        return string_potential(a * a + b * b, 0.0)
    return ((pot(px + h, py) - pot(px - h, py)) / (2 * h),
            (pot(px, py + h) - pot(px, py - h)) / (2 * h))


nodes, weights = np.polynomial.hermite.hermgauss(40)
w2d = np.outer(weights, weights) / np.pi
for u in (u_cold, u_hot):
    for px, py in ((0.15, 0.1), (0.45, 0.2)):
        dx = np.sqrt(2) * u * nodes[:, None] + 0 * nodes
        dy = np.sqrt(2) * u * nodes[None, :] + 0 * nodes[:, None]
        gx, gy = static_gradient(px - dx, py - dy)
        ax = -SPACING / (2 * ION_ENERGY) * gx
        ay = -SPACING / (2 * ION_ENERGY) * gy
        var = ((w2d * (ax**2 + ay**2)).sum()
               - (w2d * ax).sum()**2 - (w2d * ay).sum()**2)
        direct = ION_ENERGY / SPACING * var
        assert abs(direct / string_heating(px**2 + py**2, u) - 1) < 1e-4

# --- Small-amplitude law from finite-difference curvatures -----------------
def curvature_law(r, u, h=1e-3):
    def pot(a, b):
        return string_potential(a * a + b * b, 0.0)
    radial = (pot(r + h, 0) - 2 * pot(r, 0) + pot(r - h, 0)) / h**2
    tangential = (pot(r, h) - 2 * pot(r, 0) + pot(r, -h)) / h**2
    return (SPACING * u * u / (4 * ION_ENERGY)
            * (radial**2 + tangential**2))


assert abs(string_heating(0.36, 0.002) / curvature_law(0.6, 0.002) - 1) < 0.01

# --- Equilibrium yield by sorting the cell by potential ----------------
fields = {}
chi, chi_law, hit_start, hit_limit = {}, {}, {}, {}
for name, u in (("cold", u_cold), ("hot", u_hot)):
    fields[name] = cell_fields(u)
    potential, heating, nuclei = fields[name]
    ordered = nuclei[np.argsort(potential)]
    hit = AREA * np.cumsum(ordered) / np.arange(1, ordered.size + 1)
    chi[name] = hit.mean()
    s = 2 * np.pi * u * u / AREA
    chi_law[name] = s + s * s
    assert abs(chi[name] / chi_law[name] - 1) < 0.01
    hit_start[name] = AREA * nuclei[potential < E_START].mean()
    hit_limit[name] = AREA * nuclei[potential < E_LIMIT].mean()

# --- Passage depth against the discretized diffusion operator --------------
depth = N_ATOMS * SPACING
length, lost_theory, length_thermal = {}, {}, {}
for name in ("cold", "hot"):
    potential, heating, _ = fields[name]
    length[name] = passage_depth(potential, heating)
    length_thermal[name] = passage_depth(potential, heating, 0.0)
    numeric, lost_theory[name] = diffusion_solution(potential, heating, depth)
    assert abs(numeric / length[name] - 1) < 0.01
assert length["hot"] < length["cold"]

# --- Which ingredient of the hot crystal does the work? --------------------
only_fluct = passage_depth(fields["cold"][0], fields["hot"][1])
only_mean = passage_depth(fields["hot"][0], fields["cold"][1])
assert abs(length["cold"] - only_fluct) > abs(length["cold"] - only_mean)

# --- A rigid crystal conserves transverse energy, a vibrating one does not -
u_pair = np.repeat([0.0, u_cold], 100)
_, final = follow(u_pair, np.zeros(200, bool), 0.0, 2000, np.inf)
rigid_rms = np.sqrt(np.mean((final[:100] - E_START)**2))
vibrating_rms = np.sqrt(np.mean((final[100:] - E_START)**2))
assert rigid_rms < 0.5 and vibrating_rms > 10 * rigid_rms

# --- Atom-by-atom simulation of the dechannelled fraction ------------------
counts = [600, 600, 300, 300]
u_all = np.repeat([u_cold, u_hot, u_cold, u_hot], counts)
mixed_all = np.repeat([True, True, False, False], counts)
lost, _ = follow(u_all, mixed_all, ELECTRONIC, N_ATOMS, E_LIMIT)
parts = np.split(lost, np.cumsum(counts)[:-1])
mc_cold, mc_hot, free_cold, free_hot = [p.mean() for p in parts]
errors = [np.sqrt(p.mean() * (1 - p.mean()) / p.size) for p in parts]

# --- Printed results -------------------------------------------------------
print(f"ion energy: {ION_ENERGY:.0f} eV")
print(f"atom spacing on string: {SPACING:.1f} A; array side: {SIDE:.1f} A")
print(f"Gaussian heights: {HEIGHTS[0]:.0f}, {HEIGHTS[1]:.0f} eV")
print(f"Gaussian widths: {WIDTHS[0]:.2f}, {WIDTHS[1]:.2f} A")
print(f"atomic mass: {ATOM_MASS_U:.0f} u; Debye temp: {DEBYE_T:.0f} K")
print(f"electronic heating rate: {ELECTRONIC:.1e} eV/A")
print(f"start and loss energies: {E_START:.0f}, {E_LIMIT:.0f} eV")
angles = np.degrees(np.sqrt(np.array([E_START, E_LIMIT]) / ION_ENERGY))
print(f"angles at U=0: {angles[0]:.3f}, {angles[1]:.3f} deg")
for name, temp, u in (("cold", T_COLD, u_cold), ("hot", T_HOT, u_hot)):
    pot, heat, _ = fields[name]
    print(f"[{temp:.0f} K] u: {u:.4f} A; u^2: {u*u:.5f} A^2")
    print(f"  close-collision area 2 pi u^2: {2*np.pi*u*u:.4f} A^2")
    print(f"  yield, sorted grid: {chi[name]:.5f}")
    print(f"  yield, s + s^2: {chi_law[name]:.5f}")
    print(f"  hit prob. / random at start energy: {hit_start[name]:.2e}")
    print(f"  hit prob. / random at loss energy: {hit_limit[name]:.2e}")
    print(f"  G at r = 0.6 A: {string_heating(0.36, u):.3e} eV/A")
    print(f"  small-u law at 0.6 A: {curvature_law(0.6, u):.3e} eV/A")
    print(f"  Gbar at start: {mean_heating(E_START, pot, heat):.3e} eV/A")
    print(f"  Gbar at loss: {mean_heating(E_LIMIT, pot, heat):.3e} eV/A")
    print(f"  mean passage depth: {length[name]*1e-4:.2f} um")
    print(f"  same, no electrons: {length_thermal[name]*1e-4:.2f} um")
print(f"ratio of u^2, hot/cold: {(u_hot/u_cold)**2:.3f}")
print(f"ratio of yields, hot/cold: {chi['hot']/chi['cold']:.3f}")
print(f"ratio of depths, cold/hot: {length['cold']/length['hot']:.3f}")
print(f"depth, hot fluctuations only: {only_fluct*1e-4:.2f} um")
print(f"depth, hot mean potential only: {only_mean*1e-4:.2f} um")
print(f"rms energy change in 0.8 um, rigid: {rigid_rms:.3f} eV")
print(f"rms energy change in 0.8 um, 300 K: {vibrating_rms:.2f} eV")
print(f"depth for lost fraction: {depth*1e-4:.1f} um")
print(f"lost, diffusion, 300 K: {lost_theory['cold']:.3f}")
print(f"lost, diffusion, 600 K: {lost_theory['hot']:.3f}")
print(f"lost, atoms, mixed, 300 K: {mc_cold:.3f} +- {errors[0]:.3f}")
print(f"lost, atoms, mixed, 600 K: {mc_hot:.3f} +- {errors[1]:.3f}")
print(f"lost, atoms, unmixed, 300 K: {free_cold:.3f} +- {errors[2]:.3f}")
print(f"lost, atoms, unmixed, 600 K: {free_hot:.3f} +- {errors[3]:.3f}")

# Four standard errors are at most about 0.08; finite energy jumps add a little.
assert abs(mc_cold - lost_theory["cold"]) < 0.09
assert abs(mc_hot - lost_theory["hot"]) < 0.09
assert mc_hot > mc_cold and free_hot > free_cold
print("OK")
```

It prints:

```
ion energy: 1000000 eV
atom spacing on string: 4.0 A; array side: 2.0 A
Gaussian heights: 600, 200 eV
Gaussian widths: 0.15, 0.40 A
atomic mass: 60 u; Debye temp: 300 K
electronic heating rate: 5.0e-04 eV/A
start and loss energies: 80, 150 eV
angles at U=0: 0.512, 0.702 deg
[300 K] u: 0.0911 A; u^2: 0.00831 A^2
  close-collision area 2 pi u^2: 0.0522 A^2
  yield, sorted grid: 0.01323
  yield, s + s^2: 0.01322
  hit prob. / random at start energy: 1.35e-08
  hit prob. / random at loss energy: 7.12e-05
  G at r = 0.6 A: 1.080e-02 eV/A
  small-u law at 0.6 A: 4.847e-03 eV/A
  Gbar at start: 1.632e-03 eV/A
  Gbar at loss: 5.505e-03 eV/A
  mean passage depth: 2.09 um
  same, no electrons: 2.50 um
[600 K] u: 0.1276 A; u^2: 0.01628 A^2
  close-collision area 2 pi u^2: 0.1023 A^2
  yield, sorted grid: 0.02627
  yield, s + s^2: 0.02623
  hit prob. / random at start energy: 7.78e-05
  hit prob. / random at loss energy: 5.99e-03
  G at r = 0.6 A: 4.171e-02 eV/A
  small-u law at 0.6 A: 9.500e-03 eV/A
  Gbar at start: 4.013e-03 eV/A
  Gbar at loss: 1.325e-02 eV/A
  mean passage depth: 0.91 um
  same, no electrons: 0.98 um
ratio of u^2, hot/cold: 1.960
ratio of yields, hot/cold: 1.986
ratio of depths, cold/hot: 2.302
depth, hot fluctuations only: 0.84 um
depth, hot mean potential only: 2.24 um
rms energy change in 0.8 um, rigid: 0.023 eV
rms energy change in 0.8 um, 300 K: 219.47 eV
depth for lost fraction: 3.0 um
lost, diffusion, 300 K: 0.799
lost, diffusion, 600 K: 0.936
lost, atoms, mixed, 300 K: 0.777 +- 0.017
lost, atoms, mixed, 600 K: 0.915 +- 0.011
lost, atoms, unmixed, 300 K: 0.800 +- 0.023
lost, atoms, unmixed, 600 K: 0.920 +- 0.016
OK
```
